# One-centre Gaussian repulsion integrals from Gaunt coefficients and closed Slater integrals: a program that tests the result

```python
"""One-centre repulsion integrals of solid-harmonic Gaussians.

Functions: chi = N r^l exp(-alpha r^2) Y_lm, all on one centre, atomic units.
Result under test, with (ab|cd) having a,b on electron 1 and c,d on electron 2:
  (ab|cd) = sum_k c^k(a,b) c^k(d,c) R^k(ab,cd),  m_a + m_c = m_b + m_d,
  c^k(a,b) = sqrt(4 pi/(2k+1)) * integral of Y_a^* Y_kq Y_b,  q = m_a - m_b,
  R^k = N_a N_b N_c N_d (A + B), A from r1 > r2 and B from r2 > r1,
  A = s!/(4 p^(s+1)) sum_{j=0..s} p^j/j! Gamma(k+t+j+3/2)/(p+q)^(k+t+j+3/2),
  B = A with s,t and p,q exchanged.
Here p = alpha_a+alpha_b, q = alpha_c+alpha_d (exponent sums),
l_a+l_b = k+2s and l_c+l_d = k+2t.
"""
from functools import lru_cache
from itertools import product
from math import factorial, gamma, pi, sqrt

import numpy as np
from pyscf import gto
from scipy.constants import physical_constants
from scipy.special import lpmv
from sympy.physics.wigner import gaunt


def harmonic(l, m, cos_theta, phi):
    """Complex spherical harmonic with Condon-Shortley phase."""
    n = abs(m)
    norm = sqrt((2*l + 1)/(4*pi)*(factorial(l - n)/factorial(l + n)))
    value = norm*lpmv(n, l, cos_theta)*np.exp(1j*n*phi)
    return value if m >= 0 else (-1)**n*np.conj(value)


# Product quadrature on the sphere, exact for all polynomial degrees used here.
nodes, weights = np.polynomial.legendre.leggauss(20)
angles = 2*pi*np.arange(40)/40
COS, PHI = (g.ravel() for g in np.meshgrid(nodes, angles, indexing="ij"))
SPHERE_WEIGHT = np.repeat(weights, 40)*2*pi/40


@lru_cache(maxsize=None)
def harmonics_on_grid(l):
    return np.array([harmonic(l, m, COS, PHI) for m in range(-l, l + 1)])


@lru_cache(maxsize=None)
def angular_block(k, l1, l2):
    """c^k for all m1, m2, q, directly from the angular integral."""
    left = harmonics_on_grid(l1).conj()*SPHERE_WEIGHT
    pair = left[:, None, :]*harmonics_on_grid(l2)[None, :, :]
    block = pair @ harmonics_on_grid(k).T
    assert np.max(abs(block.imag)) < 1e-12
    return sqrt(4*pi/(2*k + 1))*block.real


def c_value(k, l1, m1, l2, m2):
    return angular_block(k, l1, l2)[m1 + l1, m2 + l2, m1 - m2 + k]


def radial_norm(l, alpha):
    return sqrt(2*(2*alpha)**(l + 1.5)/gamma(l + 1.5))


def outer_part(k, s, t, p, q):
    """Radial integral over the region where the p-density is outside."""
    total = 0.0
    for j in range(s + 1):
        power = k + t + j + 1.5
        total += p**j/factorial(j)*gamma(power)/(p + q)**power
    return factorial(s)/(4*p**(s + 1))*total


def radial_parts(k, a, b, c, d):
    """A and B without normalisation; each shell is (l, alpha)."""
    s, odd1 = divmod(a[0] + b[0] - k, 2)
    t, odd2 = divmod(c[0] + d[0] - k, 2)
    assert s >= 0 and t >= 0 and odd1 == 0 and odd2 == 0
    p, q = a[1] + b[1], c[1] + d[1]
    return outer_part(k, s, t, p, q), outer_part(k, t, s, q, p)


def slater(k, a, b, c, d):
    norm = np.prod([radial_norm(*shell) for shell in (a, b, c, d)])
    return norm*sum(radial_parts(k, a, b, c, d))


def allowed_k(l1, l2):
    return set(range(abs(l1 - l2), l1 + l2 + 1, 2))


# Radial quadrature: larger radius r, smaller radius r*u.
x_r, w_r = np.polynomial.legendre.leggauss(160)
RADIUS, R_WEIGHT = 6*(x_r + 1), 6*w_r
UNIT, U_WEIGHT = (x_r + 1)/2, w_r/2


def slater_parts_by_quadrature(k, a, b, c, d):
    def radial(shell, r):
        l, alpha = shell
        overlap = np.sum(R_WEIGHT*RADIUS**(2*l + 2)*np.exp(-2*alpha*RADIUS**2))
        return r**l*np.exp(-alpha*r*r)/sqrt(overlap)

    def density(one, two, r):
        return radial(one, r)*radial(two, r)*r*r

    large = RADIUS[:, None]
    small = large*UNIT[None, :]
    measure = R_WEIGHT[:, None]*U_WEIGHT[None, :]*UNIT[None, :]**k
    first_outside = np.sum(measure*density(a, b, large)*density(c, d, small))
    second_outside = np.sum(measure*density(a, b, small)*density(c, d, large))
    return first_outside, second_outside


# Test: multipole expansion of the inverse distance at two generic points.
r1, x1, f1 = 0.6, 0.35, 0.4
r2, x2, f2 = 1.2, -0.2, 1.7


def cartesian(r, x, f):
    rho = sqrt(1 - x*x)
    return r*np.array([rho*np.cos(f), rho*np.sin(f), x])


inverse_distance = 1/np.linalg.norm(cartesian(r1, x1, f1) - cartesian(r2, x2, f2))
expansion = 0.0
for k in range(43):
    angular = sum(harmonic(k, m, x1, f1)*np.conj(harmonic(k, m, x2, f2))
                  for m in range(-k, k + 1))
    expansion += 4*pi/(2*k + 1)*r1**k/r2**(k + 1)*angular
assert abs(expansion - inverse_distance) < 1e-10

# Test: selection rules, including k well beyond the triangle limit.
largest_forbidden = 0.0
for l1, l2, k in product(range(4), range(4), range(9)):
    block = angular_block(k, l1, l2)
    if k in allowed_k(l1, l2):
        assert np.max(abs(block)) > 1e-3
    else:
        largest_forbidden = max(largest_forbidden, np.max(abs(block)))
    for i, j, n in product(*(range(size) for size in block.shape)):
        if n - k != (i - l1) - (j - l2):
            assert abs(block[i, j, n]) < 1e-12
assert largest_forbidden < 1e-12

# Test: angular quadrature against exact symbolic Gaunt integrals.
for l1, l2 in [(1, 1), (1, 2), (2, 2), (1, 3)]:
    for k in allowed_k(l1, l2):
        for m1, m2 in product(range(-l1, l1 + 1), range(-l2, l2 + 1)):
            if abs(m1 - m2) <= k:
                exact = float(gaunt(l1, k, l2, -m1, m1 - m2, m2))
                exact *= (-1)**m1*sqrt(4*pi/(2*k + 1))
                assert abs(exact - c_value(k, l1, m1, l2, m2)) < 1e-12

# Model shells: (angular momentum, exponent in bohr^-2).
S, P, D, F = SHELLS = [(0, 1.5), (1, 1.0), (2, 0.6), (3, 0.9)]

# Test: both radial regions against two-dimensional quadrature.
radial_cases = [(S, S, P, P), (P, P, D, D), (P, D, D, P), (S, D, F, P),
                (D, D, F, F), (F, F, F, F), (P, F, D, D)]
radial_error, radial_count = 0.0, 0
for case in radial_cases:
    a, b, c, d = case
    norm = np.prod([radial_norm(*shell) for shell in case])
    for k in allowed_k(a[0], b[0]) & allowed_k(c[0], d[0]):
        formula = norm*np.array(radial_parts(k, *case))
        numeric = np.array(slater_parts_by_quadrature(k, *case))
        radial_error = max(radial_error, np.max(abs(formula - numeric)))
        radial_count += 1
assert radial_error < 1e-11

# Test: special closed forms against quadrature at another exponent.
test_p = (1, 0.7)
for k, factor in [(0, 3/2), (2, 5/6)]:
    numeric = sum(slater_parts_by_quadrature(k, *([test_p]*4)))
    assert abs(numeric - factor*sqrt(0.7/pi)) < 1e-11
s1, s2 = (0, 0.8), (0, 1.3)
numeric = sum(slater_parts_by_quadrature(0, s1, s1, s2, s2))
numeric /= radial_norm(*s1)**2*radial_norm(*s2)**2
assert abs(numeric - sqrt(pi)/(8*1.6*2.6*sqrt(4.2))) < 1e-11


def real_rows(l):
    """Real harmonics as combinations of complex ones; p order is x, y, z."""
    order = [1, -1, 0] if l == 1 else range(-l, l + 1)
    matrix = np.zeros((2*l + 1, 2*l + 1), complex)
    for row, m in enumerate(order):
        n = abs(m)
        if m == 0:
            matrix[row, l] = 1
        elif m > 0:
            matrix[row, l - n] = 1/sqrt(2)
            matrix[row, l + n] = (-1)**n/sqrt(2)
        else:
            matrix[row, l - n] = 1j/sqrt(2)
            matrix[row, l + n] = -1j*(-1)**n/sqrt(2)
    return matrix


# Assemble every integral over the four shells from the derived formula.
offsets = np.cumsum([0] + [2*l + 1 for l, _ in SHELLS])
size = offsets[-1]
tensor = np.zeros((size,)*4)
for indices in product(range(4), repeat=4):
    a, b, c, d = (SHELLS[i] for i in indices)
    block = np.zeros(tuple(2*shell[0] + 1 for shell in (a, b, c, d)))
    for k in allowed_k(a[0], b[0]) & allowed_k(c[0], d[0]):
        block += slater(k, a, b, c, d)*np.einsum(
            "abq,dcq->abcd", angular_block(k, a[0], b[0]),
            angular_block(k, d[0], c[0]))
    ua, ub, uc, ud = (real_rows(shell[0]) for shell in (a, b, c, d))
    real_block = np.einsum("ai,bj,ck,dl,ijkl->abcd", ua.conj(), ub,
                           uc.conj(), ud, block, optimize=True)
    assert np.max(abs(real_block.imag)) < 1e-12
    place = tuple(slice(offsets[i], offsets[i + 1]) for i in indices)
    tensor[place] = real_block.real

# Test: complete tensor against an independent integral code.
basis = [[l, [alpha, 1.0]] for l, alpha in SHELLS]
mol = gto.M(atom="C 0 0 0", basis={"C": basis}, verbose=0)
reference = mol.intor("int2e_sph")
tensor_error = np.max(abs(tensor - reference))
assert reference.shape == tensor.shape and tensor_error < 1e-10

# Worked p-shell and p-d examples.
X, Y, Z, D0 = 1, 2, 3, 6
F0, F2 = slater(0, P, P, P, P), slater(2, P, P, P, P)
zzzz, xxyy, xyxy = reference[Z, Z, Z, Z], reference[X, X, Y, Y], reference[X, Y, X, Y]
assert abs(zzzz - F0 - 4*F2/25) < 1e-10
assert abs(xxyy - F0 + 2*F2/25) < 1e-10
assert abs(xyxy - 3*F2/25) < 1e-10
Fpd0, Fpd2 = slater(0, P, P, D, D), slater(2, P, P, D, D)
G1, G3 = slater(1, P, D, P, D), slater(3, P, D, P, D)
coulomb, exchange = tensor[Z, Z, D0, D0], tensor[Z, D0, Z, D0]
c2p, c2d = c_value(2, 1, 0, 1, 0), c_value(2, 2, 0, 2, 0)
c1pd, c3pd = c_value(1, 1, 0, 2, 0), c_value(3, 1, 0, 2, 0)
assert abs(reference[Z, Z, D0, D0] - Fpd0 - c2p*c2d*Fpd2) < 1e-10
assert abs(reference[Z, D0, Z, D0] - c1pd**2*G1 - c3pd**2*G3) < 1e-10
hartree_ev = physical_constants["Hartree energy in eV"][0]

for name, (l, alpha) in zip("spdf", SHELLS):
    print(f"exponent {name} = {alpha:.1f} bohr^-2")
print(f"N_p = {radial_norm(*P):.8f} bohr^(-5/2)")
print(f"N_d = {radial_norm(*D):.8f} bohr^(-7/2)")
print(f"1/r12 at test points: direct {inverse_distance:.10f} bohr^-1")
print(f"1/r12 at test points: series {expansion.real:.10f} bohr^-1")
print(f"c^2(p0,p0) = {c2p:.8f} (dimensionless)")
print(f"c^2(p1,p1) = {c_value(2, 1, 1, 1, 1):.8f} (dimensionless)")
print(f"c^2(p1,p-1) = {c_value(2, 1, 1, 1, -1):.8f} (dimensionless)")
print(f"c^2(d0,d0) = {c2d:.8f} (dimensionless)")
print(f"c^1(p0,d0) = {c1pd:.8f} (dimensionless)")
print(f"c^3(p0,d0) = {c3pd:.8f} (dimensionless)")
print(f"p shell F^0 = {F0:.8f} hartree")
print(f"p shell F^2 = {F2:.8f} hartree")
print(f"(zz|zz) = {tensor[Z, Z, Z, Z]:.8f} hartree")
print(f"(xx|yy) = {tensor[X, X, Y, Y]:.8f} hartree")
print(f"(xy|xy) = {tensor[X, Y, X, Y]:.8f} hartree")
print(f"(zz|zz) converted = {tensor[Z, Z, Z, Z]*hartree_ev:.5f} eV")
for k in (0, 2):
    part_a, part_b = radial_parts(k, P, P, D, D)
    print(f"p-d Coulomb k={k}: A = {part_a:.8f} bohr^11")
    print(f"p-d Coulomb k={k}: B = {part_b:.8f} bohr^11")
print(f"p-d F^0 = {Fpd0:.8f} hartree")
print(f"p-d F^2 = {Fpd2:.8f} hartree")
print(f"(zz|d0d0) = {coulomb:.8f} hartree")
print(f"(zz|d0d0) converted = {coulomb*hartree_ev:.5f} eV")
print(f"p-d G^1 = {G1:.8f} hartree")
print(f"p-d G^3 = {G3:.8f} hartree")
print(f"(z d0|z d0) = {exchange:.8f} hartree")
print(f"(z d0|z d0) converted = {exchange*hartree_ev:.5f} eV")
print(f"radial integrals checked by quadrature = {radial_count} (count)")
print(f"largest radial deviation = {radial_error:.1e} hartree")
print(f"tensor elements compared = {tensor.size} (count)")
print(f"largest tensor deviation = {tensor_error:.1e} hartree")
print("OK")
```

It prints:

```
exponent s = 1.5 bohr^-2
exponent p = 1.0 bohr^-2
exponent d = 0.6 bohr^-2
exponent f = 0.9 bohr^-2
N_p = 2.91732217 bohr^(-5/2)
N_d = 1.06731859 bohr^(-7/2)
1/r12 at test points: direct 0.8039312708 bohr^-1
1/r12 at test points: series 0.8039312708 bohr^-1
c^2(p0,p0) = 0.40000000 (dimensionless)
c^2(p1,p1) = -0.20000000 (dimensionless)
c^2(p1,p-1) = -0.48989795 (dimensionless)
c^2(d0,d0) = 0.28571429 (dimensionless)
c^1(p0,d0) = 0.51639778 (dimensionless)
c^3(p0,d0) = 0.33197000 (dimensionless)
p shell F^0 = 0.84628438 hartree
p shell F^2 = 0.47015799 hartree
(zz|zz) = 0.92150965 hartree
(xx|yy) = 0.80867174 hartree
(xy|xy) = 0.05641896 hartree
(zz|zz) converted = 25.07556 eV
p-d Coulomb k=0: A = 0.01129488 bohr^11
p-d Coulomb k=0: B = 0.05360350 bohr^11
p-d Coulomb k=2: A = 0.00775139 bohr^11
p-d Coulomb k=2: B = 0.02276201 bohr^11
p-d F^0 = 0.62920297 hartree
p-d F^2 = 0.29583355 hartree
(zz|d0d0) = 0.66301252 hartree
(zz|d0d0) converted = 18.04149 eV
p-d G^1 = 0.29523711 hartree
p-d G^3 = 0.18787816 hartree
(z d0|z d0) = 0.09943484 hartree
(z d0|z d0) converted = 2.70576 eV
radial integrals checked by quadrature = 15 (count)
largest radial deviation = 9.9e-15 hartree
tensor elements compared = 65536 (count)
largest tensor deviation = 1.6e-14 hartree
OK
```
